# Oxide thickness variation from conductive-probe current contrast: verification in Python

```python
"""Result under test: a tenfold tunnel-current contrast through a rectangular
oxide barrier means a thickness difference  shift = ln(10) / (2 kappa),
kappa = sqrt(2 m phi) / hbar, at low bias, with equal area, barrier and mass.
phi: barrier above the Fermi level (eV); m: oxide mass (electron masses);
d: oxide thickness (nm); kappa: amplitude decay constant (1/nm).
The program also sizes several effects that this simple law leaves out."""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import digamma

K_UNIT = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9   # 1/(nm sqrt(eV))
G_QUANTUM = 2 * sc.e**2 / sc.h                         # siemens
LN10 = np.log(10.0)
phi, m_ox = 3.0, 0.4
d_thick, bias, area = 1.5, 0.1, 100.0                  # nm, V, nm^2


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def decay(barrier, mass):
    return K_UNIT * np.sqrt(mass * barrier)


def simple_shift(barrier, mass):
    return LN10 / (2 * decay(barrier, mass))


def solve_shift(current, d):
    """Thickness reduction that multiplies current(d) by ten."""
    start = np.log(current(d))
    return brentq(lambda s: np.log(current(d - s)) - start - LN10, 0.01, 0.8)


def transmission(d, kz, kap, m_el):
    """Solve the four matching conditions for psi and psi'/mass."""
    kz, kap = np.broadcast_arrays(np.atleast_1d(kz), np.atleast_1d(kap))
    q, p, f = 1j * kz / m_el, kap / m_ox, np.exp(-kap * d)
    a = np.zeros((kz.size, 4, 4), complex)
    b = np.zeros((kz.size, 4, 1), complex)
    # unknowns: reflected, decaying, growing, transmitted amplitudes
    a[:, 0, 0], a[:, 0, 1], a[:, 0, 2], b[:, 0, 0] = 1, -1, -f, -1
    a[:, 1, 0], a[:, 1, 1], a[:, 1, 2], b[:, 1, 0] = q, -p, p * f, q
    a[:, 2, 1], a[:, 2, 2], a[:, 2, 3] = f, 1, -1
    a[:, 3, 1], a[:, 3, 2], a[:, 3, 3] = -p * f, p, -q
    return np.abs(np.linalg.solve(a, b)[:, 3, 0])**2


def landauer(d, fermi, m_el, n=200):
    """Conductance per nm^2 with full matching and a finite Fermi sea."""
    kf = K_UNIT * np.sqrt(m_el * fermi)
    kz, w = gauss(0, kf, n)
    kap = np.sqrt(decay(phi, m_ox)**2 + kf**2 - kz**2)
    t = transmission(d, kz, kap, m_el)
    return G_QUANTUM * np.sum(w * kz * t) / (2 * np.pi)


def wkb_conductance(d, barrier=phi):
    """Closed form for a wide Fermi sea, unit matching factor."""
    k = decay(barrier, m_ox)
    return (G_QUANTUM / (2 * np.pi) * np.exp(-2 * k * d)
            * (k / (2 * d) + 1 / (4 * d**2)))


def biased_current(d, volt):
    """Zero-temperature WKB current per nm^2 through the tilted barrier."""
    total = 0.0
    for lo, hi in ((0, volt), (volt, volt + 20)):
        s, w = gauss(lo, hi, 240)
        far = np.maximum(phi + s - volt, 0)
        action = (4 * K_UNIT * np.sqrt(m_ox) * d / (3 * volt)
                  * ((phi + s)**1.5 - far**1.5))
        total += np.sum(w * np.minimum(s, volt) * np.exp(-action))
    return G_QUANTUM * K_UNIT**2 * m_ox / (4 * np.pi) * total


kappa = decay(phi, m_ox)
shift = simple_shift(phi, m_ox)

# Exponential law against exact wave matching (metal: 5 eV, free mass)
k_metal = K_UNIT * np.sqrt(5.0)
t_thick = transmission(d_thick, k_metal, kappa, 1.0)[0]
t_thin = transmission(d_thick - shift, k_metal, kappa, 1.0)[0]
assert abs(t_thin / t_thick - 10) < 1e-4
matching = t_thick * np.exp(2 * kappa * d_thick)

# Closed conductance and its slope against a direct transverse sum
def transverse_sum(d):
    k, w = gauss(0, 30, 300)
    return G_QUANTUM * np.sum(
        w * k * np.exp(-2 * d * np.sqrt(kappa**2 + k**2))) / (2 * np.pi)


assert abs(transverse_sum(d_thick) / wkb_conductance(d_thick) - 1) < 1e-8
slope = (2 * kappa + 1 / d_thick
         + 1 / (d_thick * (1 + 2 * kappa * d_thick)))
h = 1e-4
slope_num = -np.log(transverse_sum(d_thick + h)
                    / transverse_sum(d_thick - h)) / (2 * h)
assert abs(slope_num / slope - 1) < 1e-6
shift_wkb = solve_shift(wkb_conductance, d_thick)
shift_metal = solve_shift(lambda d: landauer(d, 5.0, 1.0), d_thick)
shift_fine = solve_shift(lambda d: landauer(d, 5.0, 1.0, 400), d_thick)
assert abs(shift_fine - shift_metal) < 1e-7
assert abs(shift_metal / shift_wkb - 1) < 0.02
shift_pocket = solve_shift(lambda d: landauer(d, 0.1, 0.3), d_thick)
assert shift_metal < shift_pocket < shift + 1e-5

# Finite-bias formula against a sum over energy, wavevector and position
eps, we = gauss(0, 1.0, 30)
kt, wk = gauss(0, 20, 120)
x, wx = gauss(0, d_thick, 20)
local = (K_UNIT**2 * m_ox * (phi + eps[:, None, None]
         - 1.0 * x[None, None, :] / d_thick) + kt[None, :, None]**2)
weight = np.exp(-2 * np.sum(np.sqrt(local) * wx, axis=2))
direct = G_QUANTUM * np.sum(we[:, None] * wk * kt * weight) / (2 * np.pi)
assert abs(direct / biased_current(d_thick, 1.0) - 1) < 1e-6
low = biased_current(d_thick, 1e-3) / 1e-3
assert abs(low / wkb_conductance(d_thick) - 1) < 1e-4
shift_bias = solve_shift(lambda d: biased_current(d, bias), d_thick)
shift_1v = solve_shift(lambda d: biased_current(d, 1.0), d_thick)
shift_4v = solve_shift(lambda d: biased_current(d, 4.0), 5.0)
assert abs(shift_bias - shift_wkb) < abs(shift_1v - shift_wkb)
assert shift_4v > shift_1v > shift_wkb

# Thermal smearing at 300 K
kt_room = sc.k * 300 / sc.e
e_th, w_th = gauss(-0.8, 0.8, 300)
smear = w_th / (4 * kt_room * np.cosh(e_th / (2 * kt_room))**2)
assert abs(smear.sum() - 1) < 1e-8


def warm(d):
    return np.sum(smear * wkb_conductance(d, phi - e_th))


shift_warm = solve_shift(warm, d_thick)
warm_gain = warm(d_thick) / wkb_conductance(d_thick)

# Image force between two perfect metal faces, u = position / thickness
eps_opt = 2.1
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_opt) * 1e9   # eV nm


def image(u, d):
    return coulomb / (4 * d) * (digamma(u) + digamma(1 - u)
                                + 2 * np.euler_gamma)


n = np.arange(1, 100001)
u_test = 0.3
series = -coulomb / (2 * d_thick) * (
    1 / (2 * u_test) + np.sum(n / (n**2 - u_test**2) - 1 / n))
assert abs(series / image(u_test, d_thick) - 1) < 1e-7


def image_factor(d):
    u0 = brentq(lambda u: phi + image(u, d), 1e-6, 0.5)
    t, w = gauss(0, 1, 120)
    u = u0 + (0.5 - u0) * t**2
    root = np.sqrt(np.maximum(m_ox * (phi + image(u, d)), 0))
    half = np.sum(w * 2 * t * (0.5 - u0) * root) * K_UNIT * d
    return np.exp(-4 * half)


shift_image = solve_shift(image_factor, d_thick)
image_gain = image_factor(d_thick) * np.exp(2 * kappa * d_thick)

# Two-band dispersion: check edge mass and decay by diagonalization
gap = 9.0
kappa_two = kappa * np.sqrt(1 - phi / gap)
coupling = np.sqrt(gap / (K_UNIT**2 * m_ox))


def two_band(k):
    return np.linalg.eigvals(np.array([[gap, coupling * k],
                                      [coupling * k, 0]], complex))


edge_mass = 0.05**2 / (K_UNIT**2 * (max(two_band(0.05).real) - gap))
assert abs(edge_mass / m_ox - 1) < 1e-3
assert min(abs(two_band(1j * kappa_two) - (gap - phi))) < 1e-8
shift_two = LN10 / (2 * kappa_two)

# Barrier change that mimics the thickness change in the exponent only
phi_mimic = phi * (1 - LN10 / (2 * kappa * d_thick))**2
t_mimic = transmission(d_thick, k_metal, decay(phi_mimic, m_ox), 1.0)[0]
assert abs(t_mimic / t_thick / 10 - 1) < 0.10   # matching factor changes

i_thick = wkb_conductance(d_thick) * area * bias
i_thin = wkb_conductance(d_thick - shift) * area * bias


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Barrier height", phi, "eV", ".1f")
show("Oxide mass", m_ox, "electron masses", ".1f")
show("Thick-spot thickness", d_thick, "nm", ".1f")
show("Bias", bias, "V", ".1f")
show("Contact area", area, "nm^2", ".0f")
show("kappa for 1 eV and free mass", K_UNIT, "1/nm")
show("kappa", kappa, "1/nm")
show("Current decay constant 2 kappa", 2 * kappa, "1/nm")
show("ln 10", LN10, "")
show("MAIN RESULT thickness difference", shift, "nm")
show("Main result in angstrom", 10 * shift, "angstrom", ".3f")
show("Thin-spot thickness", d_thick - shift, "nm")
show("Current factor per 0.1 nm", np.exp(0.2 * kappa), "", ".3f")
show("Exact transmission ratio for this difference", t_thin / t_thick,
     "", ".6f")
show("Matching factor M, metal 5 eV, normal incidence", matching, "", ".3f")
show("WKB current, thick spot (M=1)", i_thick * 1e12, "pA", ".2f")
show("WKB current, thin spot (M=1)", i_thin * 1e12, "pA", ".2f")
show("Ratio of these currents, with prefactor", i_thin / i_thick, "", ".3f")
show("Junction resistance, thick spot", bias / i_thick / 1e9, "Gohm", ".2f")
show("Field, thick spot", bias / d_thick * 10, "MV/cm", ".3f")
show("Field, thin spot", bias / (d_thick - shift) * 10, "MV/cm", ".3f")
show("Log slope with prefactor at thick spot", slope, "1/nm", ".3f")
print("Thickness difference for a tenfold contrast when including:")
show(" transverse states, WKB, wide sea", shift_wkb, "nm")
show(" transverse states and matching, metal 5 eV", shift_metal, "nm")
show("  its shift on doubling the mesh", abs(shift_fine - shift_metal),
     "nm", ".1e")
show(" same, pocket 0.1 eV, electrode mass 0.3", shift_pocket, "nm")
show(" WKB wide sea, bias 0.1 V", shift_bias, "nm")
show(" WKB wide sea, bias 1 V", shift_1v, "nm")
show("  field at 1 V, thick spot", 10 / d_thick, "MV/cm", ".2f")
show(" WKB wide sea, 4 V on a 5 nm film", shift_4v, "nm")
show("  field at 4 V on 5 nm", 4 / 5 * 10, "MV/cm", ".1f")
show(" WKB wide sea, 300 K, zero bias", shift_warm, "nm")
show("  current gain from 300 K", warm_gain, "", ".4f")
show(" image force, exponent only", shift_image, "nm")
show("  optical permittivity (rough)", eps_opt, "", ".1f")
show("  image lowering at mid-film", -image(0.5, d_thick), "eV", ".3f")
show("  current gain from image force", image_gain, "", ".2f")
show(" two-band dispersion, exponent only", shift_two, "nm")
show("  gap (rough)", gap, "eV", ".1f")
print("Exponent-only difference for other parameters:")
for b_alt, m_alt in ((2.7, 0.4), (3.3, 0.4), (3.0, 0.3), (3.0, 0.5)):
    show(f" barrier {b_alt} eV, mass {m_alt}", simple_shift(b_alt, m_alt),
         "nm")
show("Barrier giving tenfold exponential factor at fixed thickness", phi_mimic,
     "eV", ".3f")
show("Barrier reduction needed, exponent only", phi - phi_mimic, "eV", ".3f")
show("Thickness error from twofold area", np.log(2) / (2 * kappa), "nm")
print("OK")
```

Running it gives:

```
Barrier height: 3.0 eV
Oxide mass: 0.4 electron masses
Thick-spot thickness: 1.5 nm
Bias: 0.1 V
Contact area: 100 nm^2
kappa for 1 eV and free mass: 5.1232 1/nm
kappa: 5.6121 1/nm
Current decay constant 2 kappa: 11.2243 1/nm
ln 10: 2.3026
MAIN RESULT thickness difference: 0.2051 nm
Main result in angstrom: 2.051 angstrom
Thin-spot thickness: 1.2949 nm
Current factor per 0.1 nm: 3.072
Exact transmission ratio for this difference: 9.999992
Matching factor M, metal 5 eV, normal incidence: 3.840
WKB current, thick spot (M=1): 11.92 pA
WKB current, thin spot (M=1): 139.26 pA
Ratio of these currents, with prefactor: 11.687
Junction resistance, thick spot: 8.39 Gohm
Field, thick spot: 0.667 MV/cm
Field, thin spot: 0.772 MV/cm
Log slope with prefactor at thick spot: 11.928 1/nm
Thickness difference for a tenfold contrast when including:
 transverse states, WKB, wide sea: 0.1922 nm
 transverse states and matching, metal 5 eV: 0.1928 nm
  its shift on doubling the mesh: 7.0e-15 nm
 same, pocket 0.1 eV, electrode mass 0.3: 0.2043 nm
 WKB wide sea, bias 0.1 V: 0.1923 nm
 WKB wide sea, bias 1 V: 0.1985 nm
  field at 1 V, thick spot: 6.67 MV/cm
 WKB wide sea, 4 V on a 5 nm film: 0.3824 nm
  field at 4 V on 5 nm: 8.0 MV/cm
 WKB wide sea, 300 K, zero bias: 0.1924 nm
  current gain from 300 K: 1.0082
 image force, exponent only: 0.2140 nm
  optical permittivity (rough): 2.1
  image lowering at mid-film: 0.317 eV
  current gain from image force: 25.76
 two-band dispersion, exponent only: 0.2512 nm
  gap (rough): 9.0 eV
Exponent-only difference for other parameters:
 barrier 2.7 eV, mass 0.4: 0.2162 nm
 barrier 3.3 eV, mass 0.4: 0.1956 nm
 barrier 3.0 eV, mass 0.3: 0.2369 nm
 barrier 3.0 eV, mass 0.5: 0.1835 nm
Barrier giving tenfold exponential factor at fixed thickness: 2.236 eV
Barrier reduction needed, exponent only: 0.764 eV
Thickness error from twofold area: 0.0618 nm
OK
```
